# Recovering the Equilibrium Admittance Matrix of a Gate, Channel and Bulk Network

## The question

A large metal–oxide–semiconductor transistor has its source and drain tied together, so it has three terminals: gate $g$, channel $c$ and bulk $b$. A small sinusoidal voltage is added to a dc state. Phasors vary as $e^{+j\omega t}$, currents are counted into the device, and

$$I_i=\sum_j Y_{ij}V_j,\qquad i,j\in\{g,c,b\}.$$

No magnetic field acts, and no other conductor exchanges current with the device.

The following model is used from part (c) on. The surface potential is $s$, the quasi-Fermi voltages of electrons and holes are $V_n$ and $V_p$, and a fraction $f$ of the $N_t$ acceptor traps per unit area is filled. The gate voltage is measured from flat band. With area $A$, oxide capacitance $C_{ox}$ of the whole device and $v_T=kT/q$, the charges are

$$Q_g=C_{ox}(V_g-s),\quad Q_n(s-V_n),\quad Q_p(s-V_p),\quad Q_t=-qAN_tf,$$

with $Q_g+Q_n+Q_p+Q_t=0$. Here $Q_p$ is the charge of the holes together with the fixed bulk acceptors, and $Q_n$ and $Q_p$ decrease as their arguments rise. They change in time as

$$\dot Q_n=G(N)(V_c-V_n)+qAU_n,\quad \dot Q_p=\frac{V_b-V_p}{R_b}-qAU_p,\quad \dot Q_t=qA(U_p-U_n),$$

where $N$ is the electron density per unit area. The net capture rates are

$$U_n=r_nN_t\left[(1-f)e^{(s-V_n-\phi_t)/v_T}-f\right],\quad U_p=r_pN_t\left[fe^{-(s-V_p-\phi_t)/v_T}-(1-f)\right].$$

The emission rates $r_n,r_p$ and the trap potential $\phi_t$ are constants.

## (a) Find the number of independent complex entries before reciprocity is assumed.

**Answer.** Charge conservation requires $I_g+I_c+I_b=0$ for every choice of voltages. Setting one voltage at a time different from zero gives

$$\sum_iY_{ij}=0\quad\text{for each }j.$$

Adding the same voltage to all terminals changes no voltage difference and so no current. Hence

$$\sum_jY_{ij}=0\quad\text{for each }i.$$

Choose the four entries $Y_{gg},Y_{gc},Y_{cg},Y_{cc}$ freely. The first two row sums and the column sums then fix the others:

$$Y_{gb}=-Y_{gg}-Y_{gc},\quad Y_{cb}=-Y_{cg}-Y_{cc},$$
$$Y_{bg}=-Y_{gg}-Y_{cg},\quad Y_{bc}=-Y_{gc}-Y_{cc},\quad Y_{bb}=Y_{gg}+Y_{gc}+Y_{cg}+Y_{cc}.$$

The last row sums to zero without a further condition. Four independent complex entries remain at each frequency.

## (b) What does reciprocity, $Y_{ij}=Y_{ji}$, add?

**Answer.** It looks like three conditions, but they are the same one. Row $g$ and column $g$ both sum to zero, so $Y_{gc}+Y_{gb}=Y_{cg}+Y_{bg}$, or $Y_{gc}-Y_{cg}=Y_{bg}-Y_{gb}$. Row $c$ and column $c$ give $Y_{cg}+Y_{cb}=Y_{gc}+Y_{bc}$, or $Y_{cb}-Y_{bc}=Y_{gc}-Y_{cg}$. Together,

$$Y_{gc}-Y_{cg}=Y_{cb}-Y_{bc}=Y_{bg}-Y_{gb}.$$

If one pair is equal, all are. Reciprocity removes one complex entry and leaves three:

$$Y=\begin{pmatrix}-Y_{gc}-Y_{gb}&Y_{gc}&Y_{gb}\\Y_{gc}&-Y_{gc}-Y_{cb}&Y_{cb}\\Y_{gb}&Y_{cb}&-Y_{gb}-Y_{cb}\end{pmatrix}.$$

This is a triangle (delta) of branches $y_{ij}=-Y_{ij}$: the branch current $y_{gc}(V_g-V_c)$ contributes $-y_{gc}$ to $Y_{gc}$. No general relation can reduce three to two, because three separate branches, each a resistor and a capacitor in parallel, can be chosen independently. A particular device with few elements may still obey accidental relations.

## (c) Show that the model is reciprocal at equilibrium, that is, with $V_c=V_b$ in the dc state. A dc gate voltage is allowed.

**Answer.** In the dc state no current flows, and $V_n=V_p=V_c=V_b$. Define a trap voltage $V_t$ by

$$\frac{f}{1-f}=e^{(s-V_t-\phi_t)/v_T}.$$

Substituting this for $(1-f)$ in the first term of $U_n$, and for $f$ in the first term of $U_p$, gives

$$U_n=r_nN_tf\left[e^{(V_t-V_n)/v_T}-1\right],\qquad U_p=r_pN_t(1-f)\left[e^{(V_p-V_t)/v_T}-1\right].$$

At equilibrium $V_t=V_n=V_p$ and both brackets vanish. The variation of $f$ in front of a vanishing bracket contributes nothing at first order, so

$$qA\,\delta U_n=g_n(\delta V_t-\delta V_n),\qquad g_n=qAN_tr_nf/v_T,$$
$$qA\,\delta U_p=g_p(\delta V_p-\delta V_t),\qquad g_p=qAN_tr_p(1-f)/v_T.$$

The same happens to the channel current:

$$\delta[G(V_c-V_n)]=G(\delta V_c-\delta V_n)+G'(N)\,\delta N\,(V_c-V_n).$$

The last term is a controlled source, which no two-terminal element can represent. It vanishes because $V_c=V_n$ in the dc state.

For the charges put $C_n=-dQ_n/d(s-V_n)$ and $C_p=-dQ_p/d(s-V_p)$. Differentiating the definition of $V_t$ gives $\delta f=f(1-f)(\delta s-\delta V_t)/v_T$. Therefore

$$\delta Q_n=C_n(\delta V_n-\delta s),\quad \delta Q_p=C_p(\delta V_p-\delta s),\quad \delta Q_t=C_t(\delta V_t-\delta s),$$

with $C_t=qAN_tf(1-f)/v_T$. The neutrality condition times $j\omega$, and the three rate equations, become

$$j\omega[C_{ox}(\delta V_g-\delta s)+C_n(\delta V_n-\delta s)+C_p(\delta V_p-\delta s)+C_t(\delta V_t-\delta s)]=0,$$
$$j\omega C_n(\delta V_n-\delta s)=G(\delta V_c-\delta V_n)+g_n(\delta V_t-\delta V_n),$$
$$j\omega C_p(\delta V_p-\delta s)=(\delta V_b-\delta V_p)/R_b+g_p(\delta V_t-\delta V_p),$$
$$j\omega C_t(\delta V_t-\delta s)=g_n(\delta V_n-\delta V_t)+g_p(\delta V_p-\delta V_t).$$

These are Kirchhoff's current laws at the internal nodes $s,n,p,t$ of a network of ordinary capacitors and conductances. Its nodal matrix is symmetric and its rows sum to zero. Split it into terminals $T$ and internal nodes $I$. No outside current enters the internal nodes, so $Y_{IT}V_T+Y_{II}V_I=0$ and

$$Y=Y_{TT}-Y_{TI}Y_{II}^{-1}Y_{IT}.$$

The inverse exists for $\omega>0$. If $Y_{II}v=0$ with grounded terminals, the real part of $v^\dagger Y_{II}v$ is a sum of conductances times squared voltage differences. It vanishes only for $v_n=v_p=v_t=0$, and the imaginary part then forces $v_s=0$. Since $Y_{TI}^{T}=Y_{IT}$ and $Y_{II}$ is symmetric, transposition leaves $Y$ unchanged. A common voltage on all nodes satisfies the internal equations and gives no current, so the zero sums survive too.

## (d) Which terminal-current readings suffice to recover $Y$? Can a single driven terminal suffice?

**Answer.** Drive the gate and hold channel and bulk at ac ground:

$$Y_{gc}=Y_{cg}=I_c/V_g,\qquad Y_{gb}=Y_{bg}=I_b/V_g.$$

The gate current is $-(I_c+I_b)$ and adds nothing. With $V_c=V_b$ the branch between them carries no current, so $Y_{cb}$ is invisible. The same argument holds for any single driven terminal: it never reveals the branch between the other two. A second drive is needed. With the bulk driven and the others grounded,

$$Y_{cb}=I_c/V_b,$$

while $I_g/V_b$ must equal the earlier $I_b/V_g$. By part (b), this one comparison tests reciprocity completely.

If only the current of the driven terminal can be read, three drives give $Y_{gg}=y_{gc}+y_{gb}$, $Y_{cc}=y_{gc}+y_{cb}$ and $Y_{bb}=y_{gb}+y_{cb}$. Adding two and subtracting the third leaves

$$y_{gc}=\tfrac12(Y_{gg}+Y_{cc}-Y_{bb}),\quad y_{gb}=\tfrac12(Y_{gg}+Y_{bb}-Y_{cc}),\quad y_{cb}=\tfrac12(Y_{cc}+Y_{bb}-Y_{gg}).$$

This method presupposes reciprocity and cannot test it.

## (e) Recover the entries and branches from the currents below.

The nonlinear model was solved for a sinusoidal drive of 1 mV at 100 kHz, about equilibrium at $V_g=1.50$ V and 300 K. The oxide is 10 nm thick, the channel 100 µm by 100 µm, and $N=1.27\times10^{11}$ cm$^{-2}$. The simulated currents are:

- gate driven: $I_c=-3.400-13.533j$ nA, $I_b=0.737-1.794j$ nA;
- bulk driven: $I_c=-0.979-3.797j$ nA, $I_g=0.737-1.794j$ nA.

**Answer.** Division by 1 mV turns nA into µS:

$$Y_{gc}=-3.400-13.533j,\quad Y_{gb}=0.737-1.794j,\quad Y_{cb}=-0.979-3.797j\ \ \text{µS}.$$

The two readings of $Y_{gb}$ agree, with a mismatch of 0.0004 % of its magnitude. With $\omega=6.283\times10^5$ s$^{-1}$, each branch is $y=G_{ij}+j\omega C_{ij}$. For example, $C_{gc}=13.533\times10^{-6}/(6.283\times10^5)=21.54$ pF. The results are

$$\begin{aligned}gc:&\quad 21.54\ \text{pF},\quad 3.40\ \text{µS}\\ gb:&\quad 2.86\ \text{pF},\quad -0.74\ \text{µS}\\ cb:&\quad 6.04\ \text{pF},\quad 0.98\ \text{µS}\end{aligned}$$

The diagonal follows from the zero sums: $Y_{gg}=2.663+15.327j$, $Y_{cc}=4.379+17.329j$ and $Y_{bb}=0.241+5.591j$ µS. A third simulated drive, 1 mV on the channel, tests the recovered matrix: its predicted currents are right to 0.0004 %, relative to each current.

For the grounding to hold in a measurement, the current meter's input impedance must be small. With the gate driven, a small impedance $Z$ at the channel gives $V_c\approx-ZI_c$. This changes $I_c$ by the fraction $|ZY_{cc}|$ and $I_b$ by the fraction $|ZY_{bc}Y_{cg}/Y_{bg}|$. The second is larger here and equals $|Z|/(35\ \text{kΩ})$, so an error below 1 % requires $|Z|$ below about 350 Ω.

## (f) One branch conductance is negative. Is the device passive? Derive the origin of the sign.

**Answer.** The mean absorbed power is $\tfrac12V^\dagger(\mathrm{Re}\,Y)V$ for symmetric $Y$, so passivity concerns the whole matrix. Here $\mathrm{Re}\,Y$ has eigenvalues 0, 0.041 and 7.242 µS. None is negative, and the zero belongs to a common voltage shift. The device is passive.

For the sign, neglect hole exchange with the traps ($g_p=0$). The network is then a star: branches $y_g=j\omega C_{ox}$, $y_c$ and $y_b$ meet at node $s$. Current balance there gives $V_s=(y_gV_g+y_cV_c+y_bV_b)/\Sigma$, with $\Sigma=y_g+y_c+y_b$. The coefficient of $V_b$ in $I_g=y_g(V_g-V_s)$ is $-y_gy_b/\Sigma$, and likewise for the other pairs:

$$y_{gb}=\frac{y_gy_b}{\Sigma},\qquad y_{gc}=\frac{y_gy_c}{\Sigma},\qquad y_{cb}=\frac{y_cy_b}{\Sigma}.$$

Neglect also the bulk resistance, so $y_b=j\omega C_p$. Then

$$\mathrm{Re}\,y_{gb}=-\omega^2C_{ox}C_p\,\frac{\mathrm{Re}\,\Sigma}{|\Sigma|^2}<0,$$

because $\mathrm{Re}\,\Sigma=\mathrm{Re}\,y_c>0$. The loss in the channel branch shifts the phase of $V_s$, and the equivalent gate–bulk branch records that shift as a negative conductance.

Two limits show what the branches mean. For strong inversion fed by a good contact, $|y_c|\to\infty$: then $y_{gb}\to0$, $y_{gc}\to y_g$ and $y_{cb}\to y_b$, so the channel screens bulk from gate. For an empty or cut-off channel, $y_c\to0$: both channel branches vanish and $y_{gb}\to y_gy_b/(y_g+y_b)$, the oxide and depletion capacitances in series.

## (g) Use the star to identify physical elements from the three entries.

**Answer.** Let $D=y_{gc}y_{gb}+y_{gb}y_{cb}+y_{cb}y_{gc}$. Inserting the star formulas gives $D=y_gy_cy_b(y_g+y_b+y_c)/\Sigma^2=y_gy_cy_b/\Sigma$. Hence

$$y_g=\frac{D}{y_{cb}}=y_{gc}+y_{gb}+\frac{y_{gc}y_{gb}}{y_{cb}},\quad y_b=y_g\frac{y_{cb}}{y_{gc}},\quad y_c=y_g\frac{y_{cb}}{y_{gb}}.$$

For the gate branch, in µS,

$$y_g=(2.663+15.327j)+(-2.663+6.370j)=21.70j.$$

The real parts cancel, as they must for an ideal oxide, and $C_{ox}=21.70\times10^{-6}/(6.283\times10^5)=34.5$ pF. The value entered in the model is 34.53 pF.

For the bulk branch, $y_{cb}/y_{gc}=0.2810-0.0017j$, so $y_b=0.037+6.097j$ µS. This is about 9.7 pF in series with $0.037/6.097^2$ MΩ, or 1.0 kΩ, which is the model's $R_b$. The phase of $y_b$ differs from 90° by only 6 mrad, so a phase error of 1 mrad in $y_b$ would shift $R_b$ by about a sixth.

For the channel branch, $y_{cb}/y_{gb}=1.618-1.210j$ gives $y_c=26.3+35.1j$ µS. Its inverse is 13.7 kΩ in series with 87 pF. The resistance can be compared with the channel's own. Let $\rho=1/(q\mu NW)$ be the resistance per length and let a uniform current $i'$ per length charge a channel fed at both ends. At distance $x$ from an end the voltage drop is

$$\int_0^x\rho i'(L/2-x')\,dx'=\rho i'(Lx/2-x^2/2).$$

Its average over $0<x<L/2$ is $\rho i'L^2/12$. Division by the total current $i'L$ gives $\rho L/12$, so $G=12q\mu NW/L$. With $\mu=300$ cm$^2$/Vs and $W=L$, $1/G=13.7$ kΩ.

The traps follow the channel at 100 kHz: their rate $g_n/C_t=r_n/(1-f)$ is about $2\times10^8$ s$^{-1}$ for the model's $r_n=3.6\times10^7$ s$^{-1}$, far above $\omega$. The 87 pF is therefore the electron and trap capacitance together. In the nondegenerate estimate, $C_n\approx qAN/v_T=79$ pF. With $N_t=10^{11}$ cm$^{-2}$ and $f=0.828$, $C_t=8.8$ pF. The sum is 88 pF. One frequency cannot separate these two parts; the model or further data must do so.

## (h) Compare the error of the self-admittance method with that of the two-drive method.

**Answer.** In the two-drive method a gain error of 0.1 % in a reading gives a 0.1 % error in the entry. In the other method, independent gain errors of magnitude $\varepsilon$ give

$$\frac{|\delta y_{ij}|}{|y_{ij}|}\le\varepsilon\,\frac{|Y_{gg}|+|Y_{cc}|+|Y_{bb}|}{2|y_{ij}|}.$$

For $gb$ the factor is $(15.56+17.87+5.60)/(2\times1.940)=10.1$. Trying all sign combinations of $\varepsilon=0.1$ % gives worst errors of 0.14 %, 1.00 % and 0.50 % for $gc$, $gb$ and $cb$. The smallest branch suffers most, since it is a small difference of large readings.

## (i) What changes when channel and bulk are not in equilibrium?

The model is solved at $V_g=0.67$ V, $V_c=-0.5$ V, $V_b=0$ and 1 kHz. It gives a dc channel current of $-0.74$ nA and

$$Y_{gc}=-0.83-65.54j\ \text{nS},\qquad Y_{cg}=3.63-65.60j\ \text{nS}.$$

**Answer.** The zero sums still hold, since their proof did not use equilibrium. Reciprocity fails: $Y_{gc}-Y_{cg}=-4.46+0.06j$ nS, which is 6.8 % of $|Y_{gc}|$. Four entries are now needed. Two drives with both off-diagonal currents read in each still supply them, because the row sums give the third column. With $V_c$ returned to zero at the same gate voltage and frequency, the asymmetry falls below $10^{-8}$ of the largest entry.

The low-frequency limit shows why. An insulated gate takes no dc current, so $Y_{gc}\to0$ as $\omega\to0$. But electrons recombine with holes through the traps, and the gate voltage changes that current, so $Y_{cg}\to dI_c/dV_g$, which need not vanish. The nearly real difference found at 1 kHz fits this picture. In the linearized equations it arises from the terms that equilibrium removed: $G'\delta N(V_c-V_n)$ and the variations multiplying the nonzero capture brackets. Here the capture terms supply nearly all of it; the $G'$ term contributes about 1 %, with the opposite sign. Diode current of the source and drain junctions, absent here, would not alter the difference if it depended on $V_c-V_b$ alone.

## (j) How far do the values in (e) apply to a real silicon transistor?

**Answer.** The parameters are round, rough values in the regime of a large n-channel Si/SiO$_2$ test transistor: $10^{17}$ cm$^{-3}$ acceptors, 10 nm oxide and moderate inversion. Placing all $10^{11}$ cm$^{-2}$ traps at a single energy is a simplification; real interface states are spread in energy. The capture cross-sections, $10^{-17}$ cm$^2$ for electrons and $10^{-15}$ cm$^2$ for holes, are also rough choices.

The model omits the source and drain junctions. Two junctions 5 µm long, with a potential drop of 1 V, add about 0.9 pF to the $cb$ branch, 15 % of its 6.04 pF. They preserve reciprocity but must be subtracted before the star is used. The subtraction is not exact, because the junctions end on the bulk silicon behind $R_b$: with 0.9 pF placed there and then subtracted from $y_{cb}$, the star still returns $C_{ox}$ and the 9.7 pF, but gives about 1.2 kΩ for $R_b$ instead of 1.0 kΩ. Gate overlap of 0.1 µm at each end adds about 0.07 pF to $gc$, or 0.3 %. Dividing the channel into 40 slices instead of one changes the three off-diagonal entries by 1.2 to 1.9 %. For a continuous channel the branch conductances change by 2.6 to 2.7 %, and the channel capacitance found from the star drops from 87 to 84 pF.

The effective density of states of the electron sheet, $5\times10^{14}$ cm$^{-2}$ eV$^{-1}$, matters more than this slicing: halving it at fixed gate voltage changes $Y_{gc}$, $Y_{gb}$ and $Y_{cb}$ by 13, 19 and 13 %. The lowest twofold subband of Si(100) alone has about $1.6\times10^{14}$ cm$^{-2}$ eV$^{-1}$, and that value changes them by 22, 34 and 23 %. At 400 K, with gate voltage from flat band and mobility held fixed, the branch capacitances become 27.2, 1.7 and 8.0 pF for $gc$, $gb$ and $cb$. The direction is that of stronger screening by the channel.

The other effects are small here. Raising the channel drive to 10 mV causes errors of about 0.04 % in its three entries. The oxide field is 0.59 MV/cm, far below breakdown at roughly 10 MV/cm, and the estimated tunnelling conductance is some 40 orders of magnitude below $|Y_{gc}|$. A leaky, much thinner oxide would carry a dc gate current, and the equilibrium argument of part (c) would then fail whenever a dc voltage is applied between gate and bulk. This applied voltage is not the one counted from flat band.

## Calculated quantities

```
oxide 10 nm, channel side 100 um
acceptors 1.0e+17 cm^-3, traps 1.0e+11 cm^-2
trap above midgap 0.45 eV
capture sections n, p: 1e-17, 1e-15 cm^2
effective sheet DOS 5.0e+14 cm^-2 eV^-1
mobility 300 cm2/Vs, bulk resistance 1000 ohm
gate minus flat-band voltage 1.50 V, T = 300 K
frequency 100 kHz, drive 1 mV
free entries: general 4, reciprocal 3
rank: one drive 2, two drives 3
surface potential 0.9073 V, trap filling 0.8279
channel electrons 1.270e+11 cm^-2
oxide capacitance 34.531 pF
gate drive, I_c: -3.4001 -13.5325j nA
gate drive, I_b: 0.7373 -1.7944j nA
bulk drive, I_c: -0.9786 -3.7966j nA
bulk drive, I_g: 0.7373 -1.7944j nA
recovered Y_gc: -3.4001 -13.5325j uS
small-signal Y_gc: -3.4001 -13.5325j uS
branch gc: C = 21.538 pF, G = 3.4001 uS
recovered Y_gb: 0.7373 -1.7944j uS
small-signal Y_gb: 0.7373 -1.7944j uS
branch gb: C = 2.856 pF, G = -0.7373 uS
recovered Y_cb: -0.9786 -3.7966j uS
small-signal Y_cb: -0.9786 -3.7966j uS
branch cb: C = 6.042 pF, G = 0.9786 uS
small-signal Y_gg: 2.6628 +15.3269j uS
small-signal Y_cc: 4.3787 +17.3291j uS
small-signal Y_bb: 0.2413 +5.5909j uS
eigenvalues of Re Y (uS): [0.     0.0409 7.2419]
largest measured-entry error at 1 mV: 0.0005 %
error growth on doubling the drive: 4.000
channel-drive prediction error: 0.0004 %
reciprocity reading mismatch: 0.0004 %
self-method error for 0.1 % gain error, gc gb cb (%): [0.14  1.003 0.497]
biased: Vg-Vfb 0.67 V, Vc -0.5 V, 1 kHz
biased dc channel current -0.7377 nA
biased Y_gc: -0.8301 -65.5434j nS
biased Y_cg: 3.6294 -65.6005j nS
biased |Y_gc-Y_cg|/|Y_gc| = 0.0680
distributed-channel change, gc gb cb (%): [1.21 1.91 1.21]
largest channel-drive error at 10 mV: 0.04 %
junction capacitance, rough: 0.911 pF (adds to cb)
overlap capacitance, rough: 0.069 pF (adds to gc)
oxide field 0.593 MV/cm
log10(tunnel conductance/|Y_gc|), rough: -40
400 K branch C, gc gb cb (pF): [27.18   1.681  8.029]
Boltzmann density excess: 0.49 %
halved sheet DOS, change gc gb cb (%): [12.6 19.3 13. ]
```
